Why the exciton peak barely moves while plasma carriers shrink the gap

Q: I put an electron-hole plasma into a bulk semiconductor. The carriers narrow the gap, so I expect the exciton absorption line to follow it down. What is missing from that argument?

A: The line lies one binding energy below the gap, and the plasma changes both. With E measured from the gap of the empty crystal,

E = Δ − E_b,

where Δ is the gap shift and E_b the binding energy. Screening lowers Δ and also lowers E_b. To compare the two, both must be computed from one interaction.

I assume isotropic parabolic bands, n free electrons and n free holes per volume in thermal equilibrium, and static screening. Lengths are in exciton Bohr radii a and energies in exciton rydbergs Ry, with reduced mass μ. The relative kinetic energy is then k², and the bare interaction is V(r) = 2/r, or V(q) = 8π/q². I write ∑_k for ∫d³k/(2π)³ and kT for the temperature in Ry.

The plasma divides V by 1 + VΠ, where Π is its static density response:

W(q) = 8π/(q² + P(q)), P = 8πΠ.

At long wavelength P(0) = κ², with 1/κ the screening length. Each classical species contributes n/kT to Π, so κ² = 16πn/kT.

Q: How does W enter the gap?

A: Through two terms in the energy of a band electron. One is exchange, with V replaced by W. The other is the Coulomb hole, the energy of the electron in the polarisation it creates itself. Let δW = W − V. The induced potential at the electron is δW(r=0), and the energy is half of that because the polarisation grows in proportion to the charge. For the conduction band,

S_c(k) = −∑_k' W(k−k') f_e(k') + ½δW(0).

The valence band has occupation 1 − f_h:

S_v(k) = −∑_k' W(k−k') [1 − f_h(k')] + ½δW(0).

In the empty crystal S_v is −∑V. Since ∑W − ∑V = δW(0), the change in S_v is

−δW(0) + ∑W f_h + ½δW(0) = ∑W f_h − ½δW(0).

Subtracting this from S_c gives the energy of a pair:

e(k) = k² + δW(0) − ∑_k' W(k−k') [f_e(k') + f_h(k')].

The gap shift is Δ = e(0). Direct electrostatic terms vanish because the plasma is neutral.

Q: And the exciton?

A: The same W binds the pair. Absorption at k needs a filled valence state and an empty conduction state, and emission subtracts the reverse process:

(1 − f_e)(1 − f_h) − f_e f_h = 1 − f_e − f_h ≡ B(k).

The screened Wannier equation is therefore

e(k)ψ(k) − B(k) ∑_k' W(k−k') ψ(k') = Eψ(k).

For B > 0, put ψ = √B φ and divide by √B:

e(k)φ(k) − ∑_k' √B(k) W(k−k') √B(k') φ(k') = Eφ(k).

This is a symmetric eigenvalue problem with real energies.

Q: Where is the cancellation?

A: Set the occupation factors aside for a moment. The plasma then adds δW(0) to the pair energy. It also changes the attractive potential energy from −V(r) to −W(r), which adds −δW(r). To first order the level moves by

δE = ⟨δW(0) − δW(r)⟩.

A potential change that is flat across the exciton drops out. Physically, the polarisation clouds of the electron and the hole have opposite signs and largely cancel when the pair is small compared with 1/κ.

Take P = κ² at all q, which gives W = 2e^(−κr)/r. Expanding the exponential,

δW(r) = −2κ + κ²r − κ³r²/3 + …

The gap shift is δW(0) = −2κ, which grows as √n. The level shift is

δE = −κ²⟨r⟩ + κ³⟨r²⟩/3 + …

The term linear in κ is gone. Second-order perturbation theory does not restore it: the constant −2κ has cancelled, the remaining perturbation is of order κ², and its square is of order κ⁴.

For the 1s state ⟨r⟩ = 3/2, so

δE ≈ −1.5κ², E_b ≈ 1 − 2κ + 1.5κ².

For 2s, ⟨r⟩ = 6, so in this simple model the leading shift at small κ is four times larger. The more compact state is better protected.

Q: So a shift linear in density survives. Can you get its coefficient without assuming that simple form of W?

A: Yes, to first order in n. From the definition of W,

δW(q) = −8πP/[q²(q² + P)] ≈ −64π²Π/q⁴.

The average of e^(iq·r) over the 1s density e^(−2r)/π is

F(q) = (4/q)∫₀^∞ r sin(qr) e^(−2r) dr = 1/(1 + q²/4)².

Using d³q/(2π)³ = q²dq/(2π²) and Π₁ = Π/n, the shift per unit density is

C_scr = −32 ∫₀^∞ Π₁(q) [1 − F(q)]/q² dq.

Because 1 − F starts as q²/2, the integral is finite at small q. In the long-wave classical limit Π₁ = 2/kT. With q = 2t,

∫₀^∞ (1 − F)/q² dq = ½∫₀^∞ [1/(1+t²) + 1/(1+t²)²] dt = ½(π/2 + π/4) = 3π/8.

Hence C_scr = −24π/kT, which is −1.5κ²/n again.

Real carriers respond less at short wavelength. For a species of mass m = ρμ the energy is k²/ρ, and the response is the sum of (f_k − f_k+q)/(E_k+q − E_k). For Boltzmann occupations this ratio equals

(1/kT)∫₀¹ dx exp{η − [(1−x)E_k + xE_k+q]/kT},

where e^η is the occupation at k = 0. Completing the square,

(1−x)k² + x(k+q)² = (k+xq)² + x(1−x)q².

The sum over k and spin gives n, leaving

Π₁ = (1/kT) ∫₀¹ exp[−q²x(1−x)/(ρkT)] dx

per species. At q = 0 this is 1/kT, and it falls as q grows.

Q: You set the occupation factors aside. Do they spoil the result?

A: They also start linearly in n, so they cannot bring back a √n term. Blocking weakens the attraction and raises the level, while exchange lowers it. To first order W may be replaced by V in both, and a carrier at k contributes

g(k) = ψ(k)∑_k' V(k−k')ψ(k') − ∑_k' V(k−k')ψ(k')².

Let s = 1 + k². The 1s function is ψ = 8√π/s², and its own equation gives ∑Vψ = sψ. The first term is therefore 64π/s³.

For the second, work in real space. The transform of ψ(k)² is the overlap A(r) of two 1s functions a distance r apart. With ξ and η′ the sum and difference of the distances to the two centres, divided by r,

A(r) = (r³/4)∫₁^∞ dξ e^(−rξ) ∫₋₁¹ dη′ (ξ² − η′²) = (1 + r + r²/3)e^(−r).

Multiplying by 2/r and transforming back,

(8π/k)∫₀^∞ sin(kr) A(r) dr = 8π[1/s + 2/s² + (6 − 2k²)/(3s³)].

Since 6 − 2k² = 8 − 2s, the bracket is 1/s + 4/(3s²) + 8/(3s³), and

g(k) = 8π[16/(3s³) − 4/(3s²) − 1/s].

A carrier at k = 0 gives +24π, a blue shift. The sign changes at k ≈ 0.86, and faster carriers give a red shift. With two spins, ∑_k f = n/2 for each species, so

C_blk = ½(⟨g⟩_e + ⟨g⟩_h),

where the averages are thermal. At low density the level shift is then (C_scr + C_blk)n, with corrections of order n^(3/2).

Q: Put numbers on it for something I could grow.

A: Take these model inputs, chosen to resemble bulk GaAs at 77 K: electron mass 0.067 and heavy-hole mass 0.45 free-electron masses, and dielectric constant 12.9. They give μ = 0.0583, Ry = 4.77 meV, a = 11.7 nm and kT = 1.39 Ry. Numerical integration gives C_scr = −40.5 and C_blk = −1.9, in Ry per unit of na³. The long-wave formula alone would give −24π/1.39 = −54, so the weaker response at short wavelength matters.

At n = 2×10¹⁵ cm⁻³, with a³ = 1.604×10⁻¹⁸ cm³,

na³ = 0.00321, κ = √(16π × 0.00321/1.39) = 0.34.

The leading gap shift is −2 × 0.34 × 4.77 = −3.2 meV. The linear law for the exciton gives −42.4 × 0.00321 × 4.77 = −0.65 meV.

I also solved the full Wannier equation, with Fermi occupations and the full static response, using 400 sine functions in a sphere of radius 50a. The absorption is a sum over eigenstates λ,

α(E) ∝ ∑_λ |∑_k √B φ_λ|² γ/[(E_λ − E)² + γ²],

with a fixed half-width γ = 0.5 meV. The columns are density in cm⁻³, then gap shift, binding energy and peak shift in meV:

1×10¹⁴: −0.73, 4.07, −0.03
1×10¹⁵: −2.27, 2.77, −0.27
2×10¹⁵: −3.18, 2.11, −0.52
5×10¹⁵: −4.92, 1.06, −1.21

At 2×10¹⁵ cm⁻³ the binding energy has dropped from 4.77 to 2.11 meV, a loss of 2.66 meV. It offsets most of the 3.18 meV gap shift and leaves 0.52 meV.

Q: What if I screen the attraction but keep the old gap?

A: At 2×10¹⁵ cm⁻³ the level would move up by 2.5 meV, or by 2.6 meV if the attraction is also blocked by B. If you shift the pair energies but leave the attraction bare and unblocked, it moves down by 3.15 meV. With both changes it moves down by 0.52 meV. The cancellation requires the same W in both places.

Q: When does "barely moves" stop being true?

A: The two shifts have different powers of n. At low density their ratio is

|C|n/(2κ) = |C| kT κ/(32π) ≈ 0.59κ,

with C = C_scr + C_blk and n = κ²kT/16π. It grows as √n. The full solution gives a ratio of 0.04 at 10¹⁴ cm⁻³ and 0.245 at 5×10¹⁵ cm⁻³, where the peak shift is more than twice the half-width. At 10¹⁶ cm⁻³ the gap has fallen by 6.8 meV and the level by 2.3 meV, with 0.3 meV of binding left. The linear law would give −3.2 meV for the level there, so it is no longer a good estimate.

Q: How far should I trust this for a real GaAs layer?

A: Take the cancellation as a guide to why the line moves less than the gap, but do not trust even the first digit of the peak shift. All the following figures are for 2×10¹⁵ cm⁻³.

Static screening is a weak assumption here. It needs a plasma that responds fast compared with the exciton's internal motion, but the plasmon energy ħ√(4πne²/εμ) (Gaussian units, ε the dielectric constant) is 1.9 meV, below even the reduced binding energy. About four fifths of C_scr comes from q > κ, where the response rate is set by thermal motion instead. At q = 1/a the rms value of ħq·v is about 7 meV for electrons and 3 meV for holes, comparable with the 4.8 meV rydberg and not large against it. With plasma screening removed altogether, the gap shift is −0.27 meV and the level shift −0.03 meV. That is only a comparison, and the true shift need not lie between the two results. At small q the static formula weights each virtual excitation of the exciton by 1/(2kT) = 0.36 per species, whereas keeping the excitation energy ΔE gives a weight 1/ΔE of order 1. The static formula may therefore understate the size of the shift.

Linear screening itself assumes weak coupling, 2κ ≪ kT, with many carriers in a sphere of radius 1/κ. Here 2κ/kT is 0.5 and that sphere holds about 0.7 carriers; at 10¹⁶ cm⁻³ the values are 1.1 and 0.3. The higher-density results above therefore describe the model, not a controlled limit.

Real GaAs also has light holes. Replacing the hole mass by 0.08 and recomputing Ry and a gives a gap shift of −3.2 meV and a level shift of −0.87 meV, so the cancellation is poorer for the larger exciton. Carriers heated to 150 K, with the crystal's own gap held fixed, give −2.3 and −0.33 meV.

Some carriers bind into excitons. The ideal-gas balance, in which the spin weights cancel, is

n_free²/n_bound = (kT/4π)^(3/2) e^(−1/kT).

With n_free + n_bound = n it puts about 13% of the carriers in excitons, counting only the 1s state and using the unscreened binding energy. With the screened value of 2.11 meV the figure is about 10%.

The plasma also broadens the line. Doubling the half-width to 1 meV changes the peak shift from −0.52 to −0.51 meV. Heating of the lattice would move the gap itself, and nothing in this cancellation removes that shift, so compare spectra at the same lattice temperature.
